# Curvature and Layer Stresses of a Multilayer Interconnect Stack from Thermal Mismatch

A free stack of bonded elastic layers whose temperature changes takes up a reference strain $\varepsilon_0$ and a curvature $\kappa$ given by

$$
\begin{pmatrix}A&B\\B&D\end{pmatrix}
\begin{pmatrix}\varepsilon_0\\\kappa\end{pmatrix}
=\begin{pmatrix}N_T\\M_T\end{pmatrix}.
$$

The stress in layer $k$ is then $\sigma_k(z)=Q_k(\varepsilon_0+z\kappa-e_k)$. Here $Q_k$ is the in-plane stiffness of the layer, $e_k=\alpha_k\Delta T$ is the strain it would take if it were free, and $z$ is the height above a chosen reference plane. $A$, $B$ and $D$ are the stretching, coupling and bending stiffnesses; $N_T$ and $M_T$ are the thermal force and moment. The two rows state that the net force and the net moment vanish.

The result holds for linear elastic layers, small deflection, and a lateral size much greater than the thickness, away from the edges. Stresses are changes from the starting temperature. Earlier stresses add to them as long as the response stays elastic.

## Two equal layers by hand

Take two layers of equal thickness $h$, loaded equally in $x$ and $y$. For an isotropic material without stress along $z$, Hooke's law reads $\varepsilon_x-e=(\sigma_x-\nu\sigma_y)/E$. With $\sigma_x=\sigma_y=\sigma$ this gives

$$\sigma=M(\varepsilon-e),\qquad M=\frac{E}{1-\nu}.$$

$M$ is the biaxial modulus, here the same for both layers. On cooling, let the top layer shrink by $\delta$ relative to the bottom one, so $e_1=0$ and $e_2=-\delta$.

Put $z=0$ at the bottom face, with $z$ upward. The strain is linear in height, $\varepsilon=\varepsilon_0+z\kappa$, with $\kappa=-\partial^2w/\partial x^2$ for an upward deflection $w$. Tension is positive.

Zero force, $\int_0^{2h}\sigma\,dz=0$, gives

$$2Mh\,\varepsilon_0+2Mh^2\kappa=-Mh\delta .$$

Zero moment, $\int_0^{2h}z\sigma\,dz=0$, gives

$$2Mh^2\varepsilon_0+\tfrac83Mh^3\kappa=-\tfrac32Mh^2\delta .$$

The right-hand sides are $\int Me\,dz$ and $\int Mez\,dz$; only the top layer contributes, and $\int_h^{2h}z\,dz=\tfrac32h^2$. Multiply the first equation by $h$ and subtract it from the second:

$$\tfrac23Mh^3\kappa=-\tfrac12Mh^2\delta
\quad\Rightarrow\quad \kappa=-\frac{3\delta}{4h}.$$

The first equation then gives $\varepsilon_0=-\delta/2-h\kappa=\delta/4$. Negative $\kappa$ means $\partial^2w/\partial x^2>0$: the edges rise, and the shrinking layer lies on the concave side.

The stresses are

$$\sigma_1=M\delta\left(\frac14-\frac{3z}{4h}\right),\qquad
\sigma_2=M\delta\left(\frac54-\frac{3z}{4h}\right).$$

Their averages are $-M\delta/8$ and $+M\delta/8$, so the net force is zero. For the moment,

$$\int_0^h z\sigma_1dz=M\delta h^2\left(\frac18-\frac14\right)=-\frac{M\delta h^2}{8},$$

$$\int_h^{2h}z\sigma_2dz=M\delta h^2\left(\frac{15}{8}-\frac{14}{8}\right)=+\frac{M\delta h^2}{8}.$$

The sum is again zero.

## Any number of layers

In general, strain and curvature have three in-plane components, $(x,y,xy)$, with engineering shear strain. Each $Q_k$ is a $3\times3$ matrix. For an isotropic layer,

$$Q_{11}=Q_{22}=\frac{E}{1-\nu^2},\quad Q_{12}=\nu Q_{11},\quad Q_{66}=\frac{E}{2(1+\nu)}.$$

For (100) silicon with axes along the cube edges, let $\varepsilon$ denote strain minus free thermal strain. The condition

$$\sigma_z=C_{12}(\varepsilon_x+\varepsilon_y)+C_{11}\varepsilon_z=0$$

gives $\varepsilon_z=-(C_{12}/C_{11})(\varepsilon_x+\varepsilon_y)$. Inserting this in $\sigma_x=C_{11}\varepsilon_x+C_{12}(\varepsilon_y+\varepsilon_z)$ yields

$$Q_{11}=C_{11}-\frac{C_{12}^2}{C_{11}},\quad
Q_{12}=C_{12}-\frac{C_{12}^2}{C_{11}},\quad Q_{66}=C_{44}.$$

Let layer $k$ have thickness $h_k$ and mid-height $z_k$. Writing $z=z_k+s$, with $s$ from $-h_k/2$ to $h_k/2$, the terms odd in $s$ vanish:

$$\int_k dz=h_k,\quad \int_k z\,dz=h_kz_k,\quad \int_k z^2dz=h_kz_k^2+\frac{h_k^3}{12}.$$

Inserting the stress into $\int\sigma\,dz=0$ and $\int z\sigma\,dz=0$ gives the opening equations, with

$$A=\sum_kQ_kh_k,\quad B=\sum_kQ_kh_kz_k,\quad D=\sum_kQ_k\left(h_kz_k^2+\frac{h_k^3}{12}\right),$$

$$N_T=\sum_kQ_ke_kh_k,\qquad M_T=\sum_kQ_ke_kh_kz_k .$$

The solution is unique. The same equations make the elastic energy per area,

$$U=\frac12\int(\varepsilon_0+z\kappa-e)^{T}Q(\varepsilon_0+z\kappa-e)\,dz,$$

stationary. Its quadratic part is positive unless $\varepsilon_0+z\kappa$ vanishes at every height, which requires $\varepsilon_0=\kappa=0$.

The algorithm is:

1. Choose a reference plane; list $h_k$, $z_k$, $Q_k$ and $e_k$.
2. Sum $A$, $B$, $D$, $N_T$ and $M_T$.
3. Solve the six equations for $\varepsilon_0$ and $\kappa$.
4. Evaluate each layer's stress.
5. Integrate the stresses, and their moments, through the thickness. Both results must vanish to rounding.

The last step verifies assembly and solution. It cannot verify the material data, since a wrong modulus used consistently also gives a balanced stack.

For equal biaxial loading of layers that respond equally in $x$ and $y$, the matrices reduce to numbers with $M_k=Q_{11}+Q_{12}$. Eliminating one unknown at a time gives

$$\kappa=\frac{AM_T-BN_T}{AD-B^2},\qquad
\varepsilon_0=\frac{DN_T-BM_T}{AD-B^2}.$$

Two cases need no calculation. If all $e_k$ are equal, $\varepsilon_0=e$ and $\kappa=0$ solve the equations, and no stress appears. If the stack is symmetric about its midplane, taking that plane as reference makes $B=M_T=0$, so it stays flat.

## A copper monitor wafer

A 300 mm (100) silicon wafer carries four blanket films and cools from 100 °C to 25 °C, so $\Delta T=-75$ K. The data are rough typical values. For silicon, $C_{11}$, $C_{12}$ and $C_{44}$ are 166, 64 and 80 GPa, hence $M=166+64-2(64^2)/166=180.65$ GPa.

| Layer | $h$ (µm) | $\alpha$ (ppm/K) | $M$ (GPa) |
|---|---|---|---|
| Si | 775 | 2.8 | 180.65 |
| SiO2 | 0.500 | 0.5 | 84.34 |
| Ta | 0.020 | 6.3 | 280.30 |
| Cu | 1.000 | 17.0 | 193.94 |
| SiN | 0.050 | 2.0 | 266.67 |

With the reference plane at mid-silicon, copper has $z=388.52$ µm and $e=17.0\times(-75)=-1275$ ppm. The sums are

- $A=1.40259\times10^5$ GPa µm
- $B=9.9063\times10^4$ GPa µm²
- $D=7.04598\times10^9$ GPa µm³
- $N_T=-29.6544$ GPa µm
- $M_T=-98.4894$ GPa µm²

The numerator for $\kappa$ is $AM_T-BN_T=-1.38141\times10^7+0.29376\times10^7=-1.08764\times10^7$. The denominator is $AD-B^2=9.8825\times10^{14}$. Therefore

$$\kappa=-1.1006\times10^{-8}\ \mu\mathrm{m}^{-1}=-0.0110\ \mathrm{m}^{-1}.$$

The radius of curvature is 91 m. The edge rises by $|\kappa|R^2/2=124$ µm at the wafer radius $R=150$ mm. This is the thermal part alone: a wafer of this size supported at its rim also sags by about 0.1 mm under its own weight, which a measurement must allow for. Because the two deflections are of similar size, they do not simply add; see the section on finite deflection. The reference strain is $-211.42$ ppm, close to the free strain of silicon, $-210$ ppm.

For copper, $z\kappa=-4.28$ ppm, so

$$\sigma_{\rm Cu}=193.94\ \mathrm{GPa}\,(-211.42-4.28+1275)\times10^{-6}=205\ \mathrm{MPa}.$$

The stresses in SiO2, Ta and SiN are $-15$, $+72$ and $-18$ MPa. Across the copper the stress changes by only 0.002 MPa, because the film is thin compared with the radius of curvature.

**Balance.** The film forces per width are $-7.514+1.440+205.441-0.876=198.49$ N/m. Silicon carries 0.5143 MPa at its bottom and $-1.0265$ MPa at its top. Its mean, $-0.2561$ MPa, times 775 µm gives $-198.48$ N/m, which balances the films within the rounding of the silicon stresses. For the moment, the film forces times their mid-heights sum to 0.07712 N. A linear stress contributes $(\sigma_{\rm top}-\sigma_{\rm bottom})h^2/12=-0.07712$ N in silicon. To judge the residuals with unrounded stresses, let $S$ be the integral of $|\sigma|$ through the stack, estimated with three Gauss points per layer. The force residual is $1.8\times10^{-15}$ of $S$, and the moment residual is $6.9\times10^{-16}$ of $S$ times the stack thickness.

**Why the coupling matters.** Setting $B=0$ gives $\kappa=M_T/D=-0.01398$ m⁻¹, 27% too large in magnitude, and the relative moment residual rises to 0.043. Although the films are thin, $B$ multiplies the whole contraction of the wafer: $B\varepsilon_0\approx-20.9$ GPa µm², against $M_T=-98.5$ GPa µm². The size of the error therefore depends on where strain is measured from. With all strains counted from the free silicon, $\varepsilon_0$ is only about $-1.4$ ppm, and omitting $B$ changes the curvature by just 0.18%. Keeping $B$ makes the result independent of that choice.

## The thin-film limit

Let the films be much thinner than the substrate, labelled $s$, and let their moduli be comparable. Write $\varepsilon_0=e_s+\eta$, so that $\eta$ measures strain from the free substrate. To leading order the film stress and total film force are

$$\sigma_k=M_k(e_s-e_k),\qquad F=\sum_{\rm films}\sigma_kh_k.$$

With $z$ measured from the substrate midplane, the films act at $z\approx h_s/2$. Their changes of stress due to $\eta$ and $\kappa$ are of higher order, so the two balances become

$$M_sh_s\eta+F=0,\qquad \frac{M_sh_s^3}{12}\kappa+\frac{Fh_s}{2}=0.$$

Hence

$$\eta=-\frac{F}{M_sh_s},\qquad \kappa=-\frac{6F}{M_sh_s^2},$$

which is the Stoney formula for several films. The substrate stress follows as

$$\sigma_s=M_s(\eta+z\kappa)=-\frac{F}{h_s}\left(1+\frac{6z}{h_s}\right).$$

It is $-4F/h_s$ at the top and $+2F/h_s$ at the bottom, and vanishes one third of the way up. The full calculation puts the zero at 0.334 of the silicon thickness.

The formula gives $-0.01106$ m⁻¹, 0.46% larger in magnitude than the full laminate result. With all films ten times thinner and the wafer unchanged, the error falls to 0.046%, as expected for a first-order error in film thickness.

## Edges and finite size

For equal biaxial loading of isotropic layers, the linear strain law also satisfies three-dimensional elasticity in the interior. Take

$$u_x=(\varepsilon_0+z\kappa)x,\quad u_y=(\varepsilon_0+z\kappa)y,\quad w=-\frac{\kappa}{2}(x^2+y^2)+f(z).$$

Then $\gamma_{xz}=\kappa x-\kappa x=0$, and likewise for $y$. The function $f$ is chosen in each layer to make $\sigma_z=0$. The remaining stresses depend on $z$ alone, so the equilibrium equations hold.

This field leaves a radial stress on a round edge, whereas a free edge has none. Removing it disturbs a zone about as wide as the thickness. Hoop forces in that zone must be balanced across a diameter by the interior, which can shift the interior curvature by a fraction of order thickness/radius.

Axisymmetric finite elements tested this on a disk with layer thicknesses 1.0, 0.4 and 0.6 µm, Young's moduli 160, 70 and 120 GPa, Poisson ratios 0.28, 0.17 and 0.34, and free strains 0, $-0.001$ and 0.002. At radius/thickness 10, 20 and 40, the curvature shifts were $-0.069$, $-0.034$ and $-0.017$%. The mesh near the edge limits their accuracy: a finer one changes the first to $-0.071$%, about 3% larger in magnitude. Extrapolation to large radius reproduces the laminate curvature to the seven decimals printed.

At the wafer's thickness/radius ratio, 0.0052, this trend predicts about $-0.004$% for the test disk. Solving for the full displacement gives $+0.0006$%, but so small a shift is lost in the numerical error of that solution. It is safer to start from the laminate field and solve only for the correction caused by removing the edge stress. This gives $-0.0036$%, in line with the trend. For the wafer stack, with silicon treated as isotropic, the same method gives about $-0.0003$%, far below the 0.46% error of the thin-film formula.

## Finite deflection

A flat disk cannot become part of a sphere without stretching. For $w=-\kappa r^2/2$, the in-plane strains are $\varepsilon_r=u'+\kappa^2r^2/2$ and $\varepsilon_\theta=u/r$. Treat the wafer as isotropic in its plane, with thickness $h$ and, from the silicon stiffness above, $\nu=Q_{12}/Q_{11}=0.28$. The membrane forces

$$N_r=\frac{Eh\kappa^2}{16}(R^2-r^2),\qquad N_\theta=\frac{Eh\kappa^2}{16}(R^2-3r^2)$$

satisfy equilibrium, $(rN_r)'=N_\theta$, and leave the edge free. Through Hooke's law they also satisfy the compatibility condition $\varepsilon_r-(r\varepsilon_\theta)'=\kappa^2r^2/2$.

In the energy, the cross term vanishes because $\int N_rN_\theta r\,dr=\tfrac12[(rN_r)^2]_0^R=0$. Thus

$$U_m=\frac{\pi}{Eh}\int_0^R(N_r+N_\theta)^2r\,dr=\frac{\pi Eh\kappa^4R^6}{384},$$

using $\int_0^R(R^2-2r^2)^2r\,dr=R^6/6$. The bending energy is $U_b=\pi R^2Eh^3\kappa^2/[12(1-\nu)]$. The ratio of the restoring terms, $U_m'(\kappa)/U_b'(\kappa)=2U_m/U_b$, is

$$\frac{(1-\nu)\kappa^2R^4}{16h^2}=0.46\%.$$

If the shape is held spherical, the curvature is lowered by about this fraction. A disk free to change shape flattens most at its centre: for this wafer, without gravity, the centre curvature falls by about 1.0% and the edge rise by about 0.7%. On a rim support the self-weight sag shares the same membrane stretching. With the films facing up, sag and thermal bow have the same sign, and after the sag alone is subtracted the edge rise is about 4% and the centre curvature about 6% below the linear values. With the films facing down the shortfalls are about 0.5% and 0.7%. The in-plane anisotropy of silicon, neglected here, would raise the spherical estimate from 0.46% to 0.52%. That the isotropic value matches the Stoney error is a coincidence: it depends on wafer radius and that error does not.

## Comparison with real wafers

A copper film near 1 µm on a 775 µm wafer is a realistic monitor structure, but the assumption of randomly oriented copper grains can fail. Plated copper can have a strong (111) texture. With rough elastic constants of 168, 121 and 75 GPa, a fully (111)-textured film has $M=260$ GPa. All else fixed, its stress becomes 275 MPa and the curvature $-0.0148$ m⁻¹, 35% larger in magnitude. By comparison, lowering silicon's expansion coefficient by 0.2 ppm/K raises the curvature magnitude by 1.9%.

Yielding limits the temperature range. For a rough yield stress of 350 MPa and zero initial stress, the elastic model reaches yield after cooling by 128 K with random grains, or 96 K with (111) texture. For a 325 K drop it predicts 890 MPa with random grains, well beyond that yield stress, so a plastic strain would have to be added to $e_{\rm Cu}$. Initial tension brings yield sooner. A patterned level needs its own effective $Q$ and free strain; the blanket-film values do not describe it.

The numerical output lists the remaining inputs and intermediate values.

## Table of computed values

```
Temperatures: 100 to 25 C; change -75 K
Si C11, C12, C44: 166, 64, 80 GPa
Si: h 775.000 um; alpha 2.8 ppm/K; biaxial M 180.65 GPa
SiO2: h 0.500 um; alpha 0.5 ppm/K; biaxial M 84.34 GPa
Ta: h 0.020 um; alpha 6.3 ppm/K; biaxial M 280.30 GPa
Cu: h 1.000 um; alpha 17.0 ppm/K; biaxial M 193.94 GPa
SiN: h 0.050 um; alpha 2.0 ppm/K; biaxial M 266.67 GPa
SiO2 input: E 70 GPa; nu 0.17
Ta input: E 185 GPa; nu 0.34
Cu input: E 128 GPa; nu 0.34
SiN input: E 200 GPa; nu 0.25
Si: mid-height 0.000 um; free strain -210.0 ppm
SiO2: mid-height 387.750 um; free strain -37.5 ppm
Ta: mid-height 388.010 um; free strain -472.5 ppm
Cu: mid-height 388.520 um; free strain -1275.0 ppm
SiN: mid-height 389.045 um; free strain -150.0 ppm
Scalar A: 140259.264 GPa um
Scalar B: 99062.711 GPa um^2
Scalar D: 7.0459796e+09 GPa um^3
Thermal force N_T: -29.6543885 GPa um
Thermal moment M_T: -98.489434 GPa um^2
Reference strain: -211.4178 ppm
Curvature kappa: -0.011006 1/m
Radius magnitude: 90.86 m
Wafer radius: 150 mm
Edge rise: 123.81 um
SiO2 mean stress: -15.028 MPa; force -7.514 N/m
Ta mean stress: 71.985 MPa; force 1.440 N/m
Cu mean stress: 205.441 MPa; force 205.441 N/m
SiN mean stress: -17.520 MPa; force -0.876 N/m
Si stress bottom, top: 0.5143, -1.0265 MPa
Si zero-stress height / thickness: 0.3338
Cu stress, top minus bottom: -0.00213 MPa
Relative force residual: 1.8e-15
Relative moment residual: 6.9e-16
Curvature with B omitted: -0.013978 1/m
Relative moment residual with B omitted: 4.280e-02
Thin-film curvature: -0.011056 1/m
Thin-film error: 0.461 %
Thin-film error, films 10x thinner: 0.0460 %
Cu C11, C12, C44: 168, 121, 75 GPa
Cu (111) biaxial modulus: 259.86 GPa
Cu (111) stress: 274.75 MPa
Cu (111) curvature: -0.014842 1/m
Rough Cu yield stress: 350 MPa
Cooling to yield, isotropic/(111): 127.8/95.5 K
Elastic Cu stress for 325 K cooling: 890.2 MPa
Si alpha lower by 0.2 ppm/K: curvature magnitude +1.91 %
Finite-deflection stiffening: 0.461 %
Test disk, radius/thickness 10: FE curvature shift -0.0689 %
Test disk, radius/thickness 20: FE curvature shift -0.0343 %
Test disk, radius/thickness 40: FE curvature shift -0.0171 %
FE/laminate curvature, large-radius limit: 1.0000000
Test-disk shift at wafer thickness/radius 0.00518: +0.0006 %
FE hoop-strain error one thickness from edge: 0.107 % of largest free strain
```
